\section*{The Polaron Radius in GaAs and the Continuum Approximation}

\section{One electron and one phonon mode}

Take an electron at rest in a polar crystal and let it couple to a single longitudinal optical (LO) phonon mode of wave vector $\mathbf q$ and energy $\hbar\omega$. At zero temperature the mode starts empty. If the electron creates a phonon, momentum conservation gives the electron the recoil momentum $-\hbar\mathbf q$. For a parabolic band of mass $m$, the state with one phonon therefore lies above the starting state by
\begin{equation}
D_q=\hbar\omega+\frac{\hbar^2q^2}{2m}.
\end{equation}
Let $V$ be the coupling between the two states, taken real here, and let $c_0$ and $c_1$ be their amplitudes. The second row of the eigenvalue equation is
\begin{equation}
Vc_0+D_qc_1=Ec_1
\quad\Longrightarrow\quad
\frac{c_1}{c_0}=-\frac{V}{D_q-E}\simeq-\frac{V}{D_q}.
\end{equation}
The last step holds for weak coupling, where $|E|\simeq V^2/D_q$ is much smaller than $D_q$.

The electron cannot leave real phonons behind, since it has no energy to pay for them, but its ground state contains a small one-phonon part. For small $q$ the recoil is negligible, $D_q\simeq\hbar\omega$, and the lattice responds as it would to a fixed charge. For large $q$ the recoil dominates and the response is suppressed. Fine spatial detail is thus weakened in the lattice distortion around a mobile electron.

\section{The estimate}

The two regimes meet where the recoil energy equals the phonon energy:
\begin{equation}
\frac{\hbar^2q^2}{2m}=\hbar\omega
\quad\Longrightarrow\quad
\frac1q=r_p=\sqrt{\frac{\hbar}{2m\omega}}
=\sqrt{\frac{\hbar^2/2m}{\hbar\omega}} .
\label{radius}
\end{equation}
For GaAs take the rough typical band mass $m=0.067\,m_0$, with $m_0$ the free-electron mass, and $\hbar\omega=36$ meV. Then $\hbar^2/2m=0.5687$ eV\,nm$^2$, and
\begin{equation}
r_p=\sqrt{\frac{0.5687}{0.036}}\ \text{nm}
=\sqrt{15.80}\ \text{nm}=3.97\ \text{nm}.
\end{equation}
The polaron radius is about 4 nm, or 40 \AA. With a lattice constant $a=0.565$ nm, $r_p/a=7.0$.

The argument fixes the scale but not the factor in front. Another convention uses $\sqrt{\hbar/m\omega}$, which gives 5.6 nm. To see what the length in (\ref{radius}) measures, one needs the shape of the distortion.

\section{The coupling from electrostatics}

Let $\Omega$ be the crystal volume and $b_{\mathbf q}$ the operator that removes a phonon. An electron at $\mathbf r_e$ interacts with the LO modes through
\begin{equation}
H_{\rm int}=\sum_{\mathbf q}\left(V_{\mathbf q}b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r_e}
+V_{\mathbf q}^*b_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r_e}\right).
\end{equation}
The strength $|V_{\mathbf q}|^2$ follows from a case whose answer is known: an electron pinned at the origin. The mode energy is then $\hbar\omega\, b_{\mathbf q}^\dagger b_{\mathbf q}+V_{\mathbf q}b_{\mathbf q}+V_{\mathbf q}^*b_{\mathbf q}^\dagger$. Completing the square gives
\begin{equation}
\hbar\omega\left(b_{\mathbf q}^\dagger+\frac{V_{\mathbf q}}{\hbar\omega}\right)
\left(b_{\mathbf q}+\frac{V_{\mathbf q}^*}{\hbar\omega}\right)-\frac{|V_{\mathbf q}|^2}{\hbar\omega},
\end{equation}
so in the ground state $\langle b_{\mathbf q}\rangle=-V_{\mathbf q}^*/\hbar\omega$. A second electron, used as a probe at $\mathbf r$, has the lattice potential energy
\begin{equation}
W_{\rm pin}(\mathbf r)=-\sum_{\mathbf q}\frac{2|V_{\mathbf q}|^2}{\hbar\omega}\cos(\mathbf q\cdot\mathbf r).
\label{pinned}
\end{equation}

Electrostatics gives the same energy. With the ions clamped, two electrons repel with energy $e^2/(4\pi\varepsilon_0\varepsilon_\infty r)$, where $\varepsilon_\infty$ is the high-frequency permittivity. Once the ions have settled, the static permittivity $\varepsilon_s$ replaces $\varepsilon_\infty$. The lattice contribution is the difference,
\begin{equation}
W_{\rm pin}(r)=-\frac{e^2\kappa}{4\pi\varepsilon_0r}
=-\frac1\Omega\sum_{\mathbf q}\frac{e^2\kappa}{\varepsilon_0q^2}\cos(\mathbf q\cdot\mathbf r),
\qquad
\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.
\end{equation}
Comparison with (\ref{pinned}), term by term, yields the Fröhlich coupling
\begin{equation}
|V_{\mathbf q}|^2=\frac{\hbar\omega}{2}\,\frac{e^2\kappa}{\varepsilon_0\Omega q^2}.
\label{coupling}
\end{equation}
This treats the crystal as an isotropic continuum with one phonon frequency.

\section{The cloud around a mobile electron}

Now release the electron, in the state of zero momentum. Write $|\mathbf k;n\rangle$ for electron wave vector $\mathbf k$ and phonon content $n$. To first order in the coupling, each mode contributes as in the opening case:
\begin{equation}
|\psi\rangle=|\mathbf 0;0\rangle-\sum_{\mathbf q}\frac{V_{\mathbf q}^*}{D_q}\,|{-\mathbf q};1_{\mathbf q}\rangle .
\end{equation}
Place the probe at displacement $\mathbf r$ from the electron, that is, at $\mathbf r_e+\mathbf r$. Its coupling contains $V_{\mathbf q}b_{\mathbf q}e^{i\mathbf q\cdot\mathbf r_e}e^{i\mathbf q\cdot\mathbf r}$. This removes the phonon and returns the electron from $-\mathbf q$ to $\mathbf 0$, so the cross term is $-|V_{\mathbf q}|^2e^{i\mathbf q\cdot\mathbf r}/D_q$. Adding the complex conjugate,
\begin{equation}
W(\mathbf r)=-\sum_{\mathbf q}\frac{2|V_{\mathbf q}|^2}{D_q}\cos(\mathbf q\cdot\mathbf r).
\label{mobile}
\end{equation}
Relative to the pinned electron, every Fourier component is multiplied by
\begin{equation}
F(q)=\frac{\hbar\omega}{D_q}=\frac1{1+q^2r_p^2}.
\end{equation}
The form factor $F$ falls to one half at $q=1/r_p$, the crossover used in the estimate.

Insert (\ref{coupling}) and turn the sum into an integral:
\begin{align}
W(r)&=-\frac{e^2\kappa}{\varepsilon_0}\int\!\frac{d^3q}{(2\pi)^3}\,
\frac{e^{i\mathbf q\cdot\mathbf r}}{q^2(1+q^2r_p^2)}\nonumber\\
&=-\frac{e^2\kappa}{\varepsilon_0}\int\!\frac{d^3q}{(2\pi)^3}\,e^{i\mathbf q\cdot\mathbf r}
\left[\frac1{q^2}-\frac1{q^2+r_p^{-2}}\right].
\end{align}
The transform of $1/(q^2+\mu^2)$ is the decaying solution of $(-\nabla^2+\mu^2)f=\delta(\mathbf r)$. Away from the origin $(rf)''=\mu^2rf$, so $f=Ce^{-\mu r}/r$; unit flux out of a small sphere fixes $C=1/4\pi$. Using this with $\mu=0$ and $\mu=1/r_p$,
\begin{equation}
W(r)=-\frac{e^2\kappa}{4\pi\varepsilon_0}\,\frac{1-e^{-r/r_p}}r .
\label{potential}
\end{equation}
For $r\gg r_p$ this is the lattice potential of a point charge. At $r=0$ it stays finite, $W(0)=-e^2\kappa/(4\pi\varepsilon_0r_p)$. In the limit $m\to\infty$ the radius shrinks to zero and this depth diverges: a continuum cannot describe the centre of a pinned charge.

Since the probe has charge $-e$, the lattice potential is $\phi=-W/e$. Gauss's law gives the effective lattice charge inside radius $r$:
\begin{equation}
Q(r)=-4\pi\varepsilon_0r^2\frac{d\phi}{dr}
=e\kappa\left[1-\left(1+\frac r{r_p}\right)e^{-r/r_p}\right].
\label{charge}
\end{equation}
The derivative of $1/r$ supplies $1-e^{-r/r_p}$, and that of the exponential supplies the remaining term. Dividing $dQ/dr$ by $4\pi r^2$ gives the density $e\kappa\,e^{-r/r_p}/(4\pi r_p^2r)$. Thus $r_p$ is the decay length in the exponential, not an edge. The share of the charge within $r_p$ is $1-2/e_{\rm N}=26\%$, with $e_{\rm N}=2.718\ldots$; half of the charge lies within 6.7 nm.

\section{Is the coupling weak?}

Second-order perturbation theory gives the energy shift $E_2=-\sum_{\mathbf q}|V_{\mathbf q}|^2/D_q$. By (\ref{mobile}) this is half of $W(0)$, so
\begin{equation}
E_2=-\frac{e^2\kappa}{8\pi\varepsilon_0r_p}\equiv-\alpha\hbar\omega,
\qquad
\alpha=\frac{e^2}{4\pi\varepsilon_0}\,\frac{\kappa}{2r_p\hbar\omega}.
\end{equation}
With the rough values $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, $\kappa=0.01422$ and
\begin{equation}
\alpha=\frac{1.440\times0.01422}{2\times3.974\times0.036}=0.072,
\qquad E_2=-2.6\ \text{meV}.
\end{equation}

The weight of the one-phonon part is $\sum|V_{\mathbf q}|^2/D_q^2$. To find it, replace $\hbar\omega$ in $D_q$ by a variable $\Delta$, with $V_{\mathbf q}$ held fixed. Then $E_2\propto-\int dq/(\Delta+\hbar^2q^2/2m)\propto-\Delta^{-1/2}$. Its derivative with respect to $\Delta$ is the required weight, $|E_2|/(2\Delta)=\alpha/2$ at $\Delta=\hbar\omega$. This is 3.6\%, which supports the first-order treatment.

The band mass belongs in (\ref{radius}) because the recoil in $D_q$ is that of the bare electron. The size of the distinction follows from giving the electron a small wave vector $k$. The denominator becomes $\hbar\omega+\hbar^2(q^2-2\mathbf k\cdot\mathbf q)/2m$. With $p=qr_p$, $u=kr_p$ and $\nu$ the cosine of the angle between $\mathbf k$ and $\mathbf q$,
\begin{align}
\frac{E_2(k)}{-\alpha\hbar\omega}
&=\frac1\pi\int_0^\infty\!dp\int_{-1}^1\!\frac{d\nu}{1+p^2-2pu\nu}\nonumber\\
&\simeq\frac1\pi\int_0^\infty\!dp\left[\frac2{1+p^2}+\frac{8u^2}{3}\frac{p^2}{(1+p^2)^3}\right]
=1+\frac{u^2}6 .
\end{align}
Terms odd in $\nu$ vanish, and the two $p$ integrals are $\pi/2$ and $\pi/16$. The bare kinetic energy is $\hbar\omega u^2$, so the total coefficient of $u^2$ is $\hbar\omega(1-\alpha/6)$. The mass rises by about $\alpha/6=1.2\%$. Using the heavier mass would change $r_p$ by half that percentage.

A numerical diagonalization checks the first-order step for given $D_q$ and $V_{\mathbf q}$. It keeps the states with no phonon or one phonon and sets $\kappa$ to one hundredth of its GaAs value. The point where $F=1/2$ gives a radius of 3.976 nm, against 3.974 nm from (\ref{radius}). The energy shift is 0.99964 of the perturbative value. The small deficit is expected: retaining $E$ in $D_q-E$ raises $\Delta$ by $|E|$, which lowers the shift by the fraction $\alpha/2=3.6\times10^{-4}$ at the reduced coupling. This deficit comes from the truncation to one phonon. Two-phonon states cancel it at the same order and leave a net fourth-order term $-0.016\,\alpha^2\hbar\omega$, about 0.1\% of $E_2$ for GaAs.

\section{Comparison with the lattice}

The ratio $r_p/a=7.0$ can now be read in terms of the cloud. GaAs has a primitive cell of volume $a^3/4=0.0451$ nm$^3$. A sphere of radius $r_p$ holds
\begin{equation}
\frac{4\pi r_p^3/3}{a^3/4}\simeq5800
\end{equation}
such cells. By (\ref{charge}), 0.9\% of the cloud charge lies within one lattice constant of the electron. The region where atomic structure matters most carries little of the cloud. In wave-vector terms, $1/r_p=0.25$ nm$^{-1}$ is about 2\% of $2\pi/a$, so the typical phonons lie close to the zone centre.

A simple lattice model shows how the energy responds to a finite spacing. On a simple cubic grid of spacing $b$, replace $q^2$ in both recoil and coupling by $K/b^2$, where
\begin{equation}
K=\sum_{i=x,y,z}(2-2\cos q_ib).
\end{equation}
For small $qb$ this returns $q^2b^2$. In the continuum,
\begin{equation}
E_2=-4\pi\alpha\hbar\omega r_p\int\frac{d^3q}{(2\pi)^3}\frac1{q^2(1+q^2r_p^2)} .
\end{equation}
Let $x=b/r_p$. The integral becomes $b^{-3}$ times the average $\langle\cdots\rangle$ over the cubic zone, $1/q^2$ becomes $b^2/K$, and $1+q^2r_p^2$ becomes $(K+x^2)/x^2$. The lattice shift divided by the continuum shift is therefore
\begin{align}
R(x)&=4\pi x\left\langle\frac1{K(K+x^2)}\right\rangle
=\frac{4\pi}x\left\langle\frac1K-\frac1{K+x^2}\right\rangle\nonumber\\
&=\frac{4\pi}x\int_0^\infty\!dt\,(1-e^{-x^2t})\left[e^{-2t}I_0(2t)\right]^3 .
\end{align}
The last line uses $1/A=\int_0^\infty e^{-At}dt$ and the Bessel function $I_0(z)$, which is the average of $e^{z\cos\varphi}$ over a period.

For $x\to0$ the integral comes from large $t$, where $e^{-2t}I_0(2t)\simeq(4\pi t)^{-1/2}$. Integration by parts gives $\int_0^\infty(1-e^{-x^2t})t^{-3/2}dt=2\sqrt\pi\,x$, and hence $R\to1$. For $x\gg1$, $R\simeq(4\pi/x)\langle1/K\rangle$, which falls as $1/x$.

Choosing $b^3=a^3/4$ for GaAs gives $b=0.356$ nm and $x=0.090$. The results are
\begin{center}
\begin{tabular}{lc}
Spacing & $R$\\
GaAs, $b=0.090\,r_p$ & 1.013\\
$b=r_p$ & 1.033\\
$b=5r_p$ & 0.554
\end{tabular}
\end{center}
For GaAs this lattice model raises the energy shift by 1.3\% of its continuum value. Only the size, of order 1\%, is meaningful. The sign depends on the discretization: cutting the continuum integrand at the zone boundary alone lowers the shift by 1.5\%.

The increase at small spacing comes from two opposing effects. The lattice removes wave vectors outside the zone, which lowers the shift. Inside the zone, $2-2\cos\theta\le\theta^2$ makes $K$ smaller than $q^2b^2$, which raises it. At $b=r_p$ they nearly cancel, so the 3\% agreement there does not establish the continuum cloud: 26\% of its charge would sit within one grid spacing. At that spacing the charge distribution is the stricter guide. The model tests the effect of scale; it does not contain the real phonon dispersion, short-range coupling or band shape of GaAs. It keeps the band-edge mass over the whole zone, which makes its band about 54 eV wide. The nonparabolic band of the next section changes the energy shift by several per cent or more, which exceeds the lattice effect found here.

A heavier carrier has a smaller cloud, with a larger share of its charge within one lattice constant. At fixed phonon energy and lattice constant, $r_p\propto m^{-1/2}$. The radius would equal $a$ at $m=0.067\times7.03^2\,m_0\simeq3.3\,m_0$. With $\kappa$ also fixed, $\alpha\propto1/r_p$ would then be about 0.50, so the first-order treatment would be less accurate too.

\section{Use in GaAs channels}

The inputs are rough typical values for bulk GaAs. Its conduction band is not quite parabolic. A two-band model with gap $E_g=1.42$ eV has energies $E$ satisfying $E(E+E_g)=P^2k^2$; matching the mass at small $k$ requires $P^2=\hbar^2E_g/2m$. Hence $E(1+E/E_g)=\hbar^2k^2/2m$. Setting $E=\hbar\omega$ reduces the crossover length $1/q$ to
\begin{equation}
\frac{r_p}{\sqrt{1+\hbar\omega/E_g}}=3.93\ \text{nm},
\end{equation}
a change of $-1.2\%$. In a nonparabolic band this crossover length and the decay length of the cloud are no longer equal; the decay length is set by the imaginary $q$ at which $D_q$ vanishes, that is $E=-\hbar\omega$. This gives $r_p/\sqrt{1-\hbar\omega/E_g}=4.03$ nm, a change of $+1.3\%$, opposite in sign to that of the crossover length.

Temperature is a more serious limit. At 77 K the mean phonon occupation is 0.004 and the mean thermal energy, $\tfrac32k_BT$, is 10 meV. At 300 K these become 0.33 and 39 meV. The mean thermal energy is now comparable with the phonon energy. In a dilute gas about 43\% of the electrons have enough energy to emit real phonons, and the occupied modes allow any electron to absorb them. The length $r_p$ still marks the scale set by $m$ and $\omega$, but (\ref{charge}) no longer describes the cloud of a typical electron.

Doping breaks the one-electron assumption. For a cold electron gas of density $n=10^{18}$ cm$^{-3}$, treated with the parabolic band, the Fermi energy $E_F=\hbar^2(3\pi^2n)^{2/3}/2m$ is 54 meV, again above $\hbar\omega$. The density of states at $E_F$ is $3n/2E_F$, which gives the Thomas--Fermi length
\begin{equation}
\lambda=\sqrt{\frac{2\varepsilon_0\varepsilon_sE_F}{3e^2n}}=5.1\ \text{nm}.
\end{equation}
This static screening length is comparable with $r_p$, so an isolated cloud can no longer be assumed. It does not give the full screening of the cloud, because the electrons' response at the phonon frequency differs from their response to a static charge. A channel only a few nanometres thick also breaks the bulk assumption, because the cloud reaches its boundaries; that change is not calculated here.

Finally, an electron gains $\hbar\omega$ over one polaron radius in a field of $36\ \text{mV}/3.97\ \text{nm}=0.091$ MV/cm. This is only a reference scale, and the slow-electron picture fails at much lower fields. Because the coupling is weak, an electron above the phonon energy emits at a rate of order $\alpha\omega$ and travels many polaron radii between emissions. Phonon emission can therefore balance the field only up to a value of order $\alpha$ times this scale, a few kV/cm. The 4 nm radius and its cloud apply most directly to cold, dilute electrons in bulk GaAs at low field. The numerical output lists the material inputs and most of the calculated values.

\section*{Table of computed values}
\begin{verbatim}
GaAs inputs (rough typical values)
band mass = 0.067 m0
LO phonon energy = 36.0 meV
lattice constant a = 0.565 nm
high-frequency permittivity = 10.9
static permittivity = 12.9
band gap = 1.42 eV
Radius and cloud
hbar^2/(2m) = 0.5687 eV nm^2
r_p squared = 15.80 nm^2
polaron radius r_p = 3.974 nm
polaron radius r_p = 39.7 angstrom
radius with the sqrt(hbar/(m omega)) convention = 5.62 nm
wave number 1/r_p = 0.2516 nm^-1
radius from diagonalization = 3.976 nm
energy shift, diagonalization/formula = 0.99964
cloud charge within r_p = 26.4 %
radius holding half the cloud charge = 6.67 nm
Coupling
1/eps_inf - 1/eps_static = 0.01422
e^2/(4 pi eps0) = 1.4400 eV nm
coupling constant alpha = 0.0716
polaron energy shift = -2.58 meV
mass increase alpha/6 = 1.19 %
Continuum approximation
r_p/a = 7.03
primitive cell volume = 0.0451 nm^3
primitive cells in sphere of radius r_p = 5832
cloud charge within a = 0.92 %
test lattice spacing b for GaAs = 0.356 nm
b/r_p for GaAs = 0.0896
lattice/continuum shift, GaAs = 1.0127
lattice/continuum shift, b = r_p = 1.0330
lattice/continuum shift, b = 5 r_p = 0.5536
Neglected effects
radius with nonparabolic band = 3.925 nm
radius change from nonparabolicity = -1.24 %
phonon occupation at 77 K = 0.0044
mean thermal kinetic energy at 77 K = 10.0 meV
phonon occupation at 300 K = 0.3306
mean thermal kinetic energy at 300 K = 38.8 meV
electron density for screening estimate = 1.0e+18 cm^-3
cold-gas Fermi energy at that density = 54.4 meV
Thomas-Fermi length at that density = 5.09 nm
field with e F r_p = phonon energy = 0.0906 MV/cm
\end{verbatim}
